Q: What is the smallest model of a Coulomb phase that shows its pinch point and its entropic charges?

I have polarised neutron scattering from the spin ice Ho₂Ti₂O₇ in mind. I am told that a field with div B = 0 and weight exp[−(κ/2)∫B² d³r] has correlations (1/κ)(δᵢⱼ − qᵢqⱼ/q²), that these decay as r⁻³, that defects attract or repel through entropy alone, and that a finite defect density blurs the pinch point over a width 1/ξ. Can I see all this in something I can solve by hand?


A: Yes: eight sites are enough for the projector, the forces and the blurring. The powers of r then follow from the same formulas on a large lattice. This is a Gaussian model of the Coulomb phase, and its numbers are the model's, not those of Ho₂Ti₂O₇.

THE MODEL

Take a periodic 2×2×2 cubic lattice with spacing 1. Two sites per axis is the smallest size with a nonzero wave vector along each axis. From every site r, a link runs to r + eᵢ (i = x, y, z) and carries a real flux Bᵢ(r). There are 24 links; two distinct links join each pair of neighbours.

All configurations have the same energy. The weight exp[−(κ/2) Σ B²] counts microstates, so κ does not depend on temperature. The charge on a site is the net outflow:

Q(r) = Σᵢ [Bᵢ(r) − Bᵢ(r − eᵢ)].

The Coulomb phase has Q(r) = 0 everywhere. Define

Bᵢ(q) = 8^(−1/2) Σᵣ exp(−iq·r) Bᵢ(r), with each qᵢ = 0 or π,

and transform Q in the same way. These amplitudes are real, and

Q(q) = d·B(q), with dᵢ = 1 − exp(−iqᵢ) = 0 or 2.

The eight wave vectors decouple. Each has three flux components.

THE PINCH POINT

At q ≠ 0 the constraint removes the component of B along d. The two remaining components each have variance 1/κ, so

Sᵢⱼ(q) = ⟨BᵢBⱼ⟩ = (1/κ)(δᵢⱼ − dᵢdⱼ/d²).

Here d = (2/π)q, so this equals (1/κ)(δᵢⱼ − qᵢqⱼ/q²) at every nonzero q of the small lattice. At q = 0 there is no constraint and Sᵢⱼ = δᵢⱼ/κ.

For the neutrons, let the link moments be point-like, directed along the links and proportional to B. Polarise the beam along z and measure at G + q, with G a reciprocal-lattice vector along x, so long that G + q also points along x. Magnetic spin-flip scattering then selects the moment component perpendicular to both x and z, which is Syy:

q = (π,0,0):  κSyy = 1
q = (π,π,0):  κSyy = 1/2
q = (0,π,0):  κSyy = 0
q = (π,π,π):  κSyy = 2/3

The first three values are qₓ²/(qₓ² + q_y²) at 0, 45 and 90 degrees from x. On a large lattice |dᵢ| = 2|sin(qᵢ/2)| → |qᵢ|, so the same angular dependence persists as q → 0. The limit depends on the direction of approach, and that is the pinch point.

Transforming back gives the real-space correlations:

same link:  ⟨B_y²⟩ = 17/(24κ)
y-links displaced by e_y:  +7/(24κ)
y-links displaced by eₓ:  −1/(12κ)

The signs are those of a dipolar field: positive along the flux, negative beside it. For the power law, go to an infinite lattice and r ≫ 1, where the singularity at q = 0 sets the leading tail. Since 1/q² transforms to 1/(4πr), and qᵢqⱼ becomes −∂ᵢ∂ⱼ,

⟨Bᵢ(0)Bⱼ(r)⟩ = (1/κ) ∂ᵢ∂ⱼ[1/(4πr)] = (3xᵢxⱼ − r²δᵢⱼ)/(4πκr⁵).

This decays as r⁻³.

THE ENTROPIC CHARGES

Now fix charges Q(r) with total zero, as periodicity requires. At each q ≠ 0 the constraint d·B = Q(q) shifts the Gaussian by B = dQ(q)/d², which costs a factor exp[−κQ(q)²/(2d²)]. The integral over the other two components does not depend on Q. Hence

F(Q) − F(0) = (kTκ/2) Σ Q(r) G(r − r′) Q(r′), summed over r and r′,

G(r) = (1/8) Σ cos(q·r)/d², summed over q ≠ 0.

A pair +1, −1 at separation r therefore costs ΔF = kTκ[G(0) − G(r)]. The seven terms of the sum give, at T = 1 K and an assumed κ = 0.8:

neighbours:  ΔF = (7/48) kTκ = 0.0101 meV
face diagonal:  ΔF = (3/16) kTκ = 0.0129 meV
body diagonal:  ΔF = (5/24) kTκ = 0.0144 meV

The cost grows with distance, so opposite charges attract. No energy is involved: ΔF = −TΔS, and ΔS does not depend on T. Separating the charges reduces the number of flux configurations.

On an infinite lattice at r ≫ 1, G(r) → 1/(4πr). The interaction part of F becomes

kTκ Q₁Q₂/(4πr),

repulsive for like charges and attractive for opposite ones. Do not read the 1/r law off eight sites. From neighbours to the body diagonal, the small lattice gives a rise in ΔF that is 1.86 times the value from 1/(4πr). Its G(r) belongs to a periodic box, whereas 1/(4πr) belongs to infinite space and large r.

THE BLURRED PINCH POINT

Let charges fluctuate instead of fixing them. Give each site the extra weight exp[−Q²/(2σ)]. The parameter σ controls how many defects there are, and σ → 0 restores the constraint. The inverse covariance matrix of one wave vector is now κδᵢⱼ + dᵢdⱼ/σ. Inverting it gives

Sᵢⱼ(q) = (1/κ)[δᵢⱼ − dᵢdⱼ/(d² + ξ⁻²)], with ξ⁻² = κσ.

With the same κ and an assumed σ = 0.25, ξ = 2.24 lattice spacings. The zero at q = (0,π,0) is filled in:

κSyy = κσ/(4 + κσ) = 0.0476.

The mean-square charge per site is

⟨Q²⟩ = (σ/8) Σ d²/(d² + κσ) = 0.211.

On an infinite lattice, the cut q = (0,q_y,0) through the pinch point has

κSyy = 1/[1 + 4ξ² sin²(q_y/2)] → 1/(1 + ξ²q_y²) for |q_y| ≪ 1.

The limiting form is a Lorentzian with half-width 1/ξ at half-maximum. For the assumed values, 1/ξ = 0.447, while the full lattice expression reaches half its maximum at q_y = 0.451.

To connect the width with a defect density, take the infinite lattice and κσ → 0. Then ⟨Q²⟩ → σ. If defects of charge ±Q₀ and density n are represented by a Gaussian charge of the same mean square, σ = nQ₀² and

ξ⁻² = κnQ₀².

In this dilute limit, four times as many defects make the pinch point twice as wide.